# Orbital rotations and the invariance of CISD, CAS-CI and full CI

The full CI spectrum is unchanged by every unitary mixing of the orbitals, and the CI vector transforms with matrices of minors of the rotation matrix. The space of closed-shell CISD with at least two occupied and two virtual orbitals, and the space of CAS-CI with an active space that is neither full nor empty, are unchanged exactly when the rotation does not mix orbital classes: occupied and virtual for CISD; core, active and virtual for CAS-CI. Hartree atomic units are used.

## Setting and theorem

There are $K$ orthonormal spatial orbitals $\phi_p$, and $N_\alpha$, $N_\beta$ are fixed, $N=N_\alpha+N_\beta$. A string $I=\{i_1<\dots<i_n\}$ defines $a^\dagger_I=a^\dagger_{i_1}\cdots a^\dagger_{i_n}$ for one spin, and a determinant is $|IJ\rangle=a^\dagger_{I\alpha}a^\dagger_{J\beta}|0\rangle$. A Greek index $\mu$ stands for a pair $IJ$. The spin-summed excitation operator is $E_{pq}=\sum_\sigma a^\dagger_{p\sigma}a_{q\sigma}$. A rotation is
$$\phi'_p=\sum_q\phi_qU_{qp},\qquad U^\dagger U=1,$$
with $U$ possibly complex and the same for both spins. $U[J,I]$ is the submatrix with rows $J$ and columns $I$, both in increasing order.

A CI method is a list of determinants. $S$ is their span, $D=\dim S$, $P$ the projector on $S$, $Q=1-P$; $S'$ and $P'$ belong to the same list built from primed orbitals. The CI energies are the eigenvalues of $\hat H$ restricted to $S$. CISD has a closed-shell reference with $o=N/2\ge1$ occupied orbitals (class O) and $v=K-o\ge1$ virtual ones (class V), and lists all determinants with at most two spin orbitals replaced. CAS-CI has $n_C$ doubly occupied core orbitals (C), $K_A$ active orbitals (A) holding $N_A=N-2n_C$ electrons in all ways, and empty virtual orbitals (V).

**Theorem.**

(a) For every $U$ the full CI matrix becomes $H'=T^\dagger HT$ with $T=A\otimes B$ unitary, where $A_{JI}=\det U[J,I]$ on $\alpha$ strings and $B$ is the same on $\beta$ strings. The spectrum is invariant, and a state with coefficients $C_{IJ}$ has in the new determinants the coefficients
$$C'=A^\dagger C B^*.$$

(b) For CISD with $o\ge2$, $v\ge2$, and for CAS-CI with $0<N_A<2K_A$, $S'=S$ holds if and only if $U$ is block diagonal in the classes. All CI energies are then invariant for every Hamiltonian. If $o=1$ or $v=1$, CISD is full CI. If $N_A=2K_A$ the class A merges with C, and if $N_A=0$ it merges with V.

(c) If $S'\ne S$ in (b), a spin-free one-electron Hamiltonian exists whose CI spectrum changes, and a one-electron Hamiltonian conserving $N_\alpha,N_\beta$ exists whose lowest CI energy changes.

(d) For a given $\hat H$, a nondegenerate CI state $\Psi$ and $U=e^{\theta\kappa}$,
$$\frac{dE}{d\theta}\Big|_0=\langle\Psi|[\hat H,\hat\kappa]|\Psi\rangle=2\,\mathrm{Re}\langle\Psi|\hat HQ\hat\kappa|\Psi\rangle,\qquad\hat\kappa=\sum_{pq}\kappa_{pq}E_{pq}.$$

In (b) the condition concerns the spaces alone. For the energies, part (c) fixes the sense of "only if": it refers to all Hamiltonians. For one given $\hat H$ the slope (d) can vanish, or the energy can return to its old value at an isolated angle, without invariance.

## Rotated determinants

**Lemma 1.** For one spin, $a'^\dagger_I=\sum_J a^\dagger_J\det U[J,I]$.

*Proof.* A creation operator is linear in its orbital, so $a'^\dagger_p=\sum_qa^\dagger_qU_{qp}$ and
$$a'^\dagger_I=\sum_{q_1\dots q_n}U_{q_1i_1}\cdots U_{q_ni_n}\,a^\dagger_{q_1}\cdots a^\dagger_{q_n}.$$
Terms with a repeated index vanish, because anticommutation brings the two equal operators together and $(a^\dagger_q)^2=0$. Every other term has $q_k=j_{\pi(k)}$ for exactly one ordered string $J$ and one permutation $\pi$. Sorting the operators costs $-1$ per exchange, so the product equals $\mathrm{sgn}(\pi)\,a^\dagger_J$. The coefficient of $a^\dagger_J$ is $\sum_\pi\mathrm{sgn}(\pi)\prod_kU_{j_{\pi(k)}i_k}=\det U[J,I]$. $\square$

Applying the lemma to each spin moves no $\alpha$ operator past a $\beta$ operator, so no further sign appears:
$$|I'J'\rangle=\sum_{KL}A_{KI}B_{LJ}|KL\rangle,\qquad|\mu'\rangle=\sum_\nu T_{\nu\mu}|\nu\rangle,\qquad T=A\otimes B.$$

**Lemma 2.** $A(UW)=A(U)A(W)$, $A(U^\dagger)=A(U)^\dagger$, and $A(U)$ is unitary.

*Proof.* Let $\phi''_p=\sum_q\phi'_qW_{qp}=\sum_r\phi_r(UW)_{rp}$. The primed creation operators anticommute, being linear combinations of operators that do, so Lemma 1 applies to them. Used twice it gives $a''^\dagger_I=\sum_{KJ}a^\dagger_KA(U)_{KJ}A(W)_{JI}$, and used once it gives $\sum_Ka^\dagger_KA(UW)_{KI}$. The states $a^\dagger_K|0\rangle$ are independent, so the coefficients agree; this is the Cauchy–Binet formula. Next, $U^\dagger[J,I]=(U[I,J])^\dagger$, whose determinant is $A(U)_{IJ}^*$. Finally $A(1)=1$: for $J=I$ the submatrix is a unit matrix, and for $J\neq I$ the row of an index in $J$ but not in $I$ is zero. Hence $A(U)^\dagger A(U)=A(U^\dagger U)=1$. $\square$

The same holds for $B$, and $T^\dagger T=A^\dagger A\otimes B^\dagger B=1$.

**Lemma 3.** Write $U=e^\kappa$ with $\kappa^\dagger=-\kappa$. Then $\hat T=e^{\hat\kappa}$ is unitary, $\hat Ta^\dagger_{p\sigma}\hat T^\dagger=a'^\dagger_{p\sigma}$, and $\hat T|\mu\rangle=|\mu'\rangle$.

*Proof.* Such a $\kappa$ exists: if $U=W\,\mathrm{diag}(e^{i\lambda_p})W^\dagger$, take $\kappa=W\,\mathrm{diag}(i\lambda_p)W^\dagger$. From $E_{pq}^\dagger=E_{qp}$ follows $\hat\kappa^\dagger=\sum\kappa^*_{pq}E_{qp}=-\sum\kappa_{qp}E_{qp}=-\hat\kappa$, so $\hat T$ is unitary. For equal spins, $a_sa^\dagger_p=\delta_{sp}-a^\dagger_pa_s$ gives $a^\dagger_ra_sa^\dagger_p=\delta_{sp}a^\dagger_r-a^\dagger_ra^\dagger_pa_s=\delta_{sp}a^\dagger_r+a^\dagger_pa^\dagger_ra_s$, that is $[a^\dagger_ra_s,a^\dagger_p]=\delta_{sp}a^\dagger_r$; for opposite spins the commutator is zero. Thus $[\hat\kappa,a^\dagger_{p\sigma}]=\sum_qa^\dagger_{q\sigma}\kappa_{qp}$. The operators $F_p(t)=e^{t\hat\kappa}a^\dagger_{p\sigma}e^{-t\hat\kappa}$ obey $\dot F_p=e^{t\hat\kappa}[\hat\kappa,a^\dagger_{p\sigma}]e^{-t\hat\kappa}=\sum_qF_q\kappa_{qp}$, a linear system with the solution $F_p(t)=\sum_qa^\dagger_{q\sigma}(e^{t\kappa})_{qp}$; $t=1$ gives the second claim. Since $\hat\kappa|0\rangle=0$, $\hat T|0\rangle=|0\rangle$, and inserting $\hat T^\dagger\hat T$ after each creation operator of $|\mu\rangle$ gives the third. $\square$

So $T_{\nu\mu}=\langle\nu|\hat T|\mu\rangle$ and $P'=\sum_{\mu\in S}|\mu'\rangle\langle\mu'|=\hat TP\hat T^\dagger$.

*Remark.* For a diagonal matrix $d=\mathrm{diag}(e^{i\lambda_p})$, $A(d)$ is diagonal with entries $\prod_{p\in I}e^{i\lambda_p}$. Each orbital lies in $\binom{K-1}{n-1}$ strings of length $n$, and $A(U)=A(W)A(d)A(W)^\dagger$ by Lemma 2, so $\det A=(\det U)^{\binom{K-1}{n-1}}$. A common phase $U=e^{i\varphi}1$ gives $T=e^{iN\varphi}1$. For $n=1$, $A=U$.

## Proof of (a)

The Hamiltonian is
$$\hat H=\sum_{ab\sigma}h_{ab}a^\dagger_{a\sigma}a_{b\sigma}+\tfrac12\sum_{abcd\sigma\tau}(ab|cd)\,a^\dagger_{a\sigma}a^\dagger_{c\tau}a_{d\tau}a_{b\sigma}+V_{nn},$$
with $(ab|cd)=\iint\phi_a^*(1)\phi_b(1)r_{12}^{-1}\phi_c^*(2)\phi_d(2)$. Multiplying $a'^\dagger_p=\sum_qa^\dagger_qU_{qp}$ by $U^*_{ap}$, summing over $p$ and using $UU^\dagger=1$ gives $a^\dagger_a=\sum_pa'^\dagger_pU^*_{ap}$, and the adjoint is $a_b=\sum_qa'_qU_{bq}$. Substitution gives $\hat H$ the same form in primed operators, with
$$h'_{pq}=\sum_{ab}U^*_{ap}h_{ab}U_{bq},\qquad(pq|rs)'=\sum_{abcd}U^*_{ap}U_{bq}U^*_{cr}U_{ds}(ab|cd).$$
These are the integrals over the primed orbitals. By Lemma 3 the primed operators obey the same anticommutation rules, so the matrix that a CI calculation builds from primed integrals is $H'_{\mu\nu}=\langle\mu'|\hat H|\nu'\rangle=\sum_{\rho\tau}T^*_{\rho\mu}H_{\rho\tau}T_{\tau\nu}$, or $H'=T^\dagger HT$. A unitary similarity preserves eigenvalues and multiplicities.

For the vector, $|\Psi\rangle=\sum_\nu c_\nu|\nu\rangle=\sum_\mu c'_\mu|\mu'\rangle=\sum_{\nu\mu}T_{\nu\mu}c'_\mu|\nu\rangle$, so $c=Tc'$ and $c'=T^\dagger c$. In string indices,
$$C'_{IJ}=\sum_{KL}A^*_{KI}\,C_{KL}\,B^*_{LJ}=(A^\dagger CB^*)_{IJ}.\qquad\square$$

The state is fixed and only its description changes, which is why the coefficients carry $T^\dagger$ while the determinants carry $T$. The rule $C\to ACB^{T}$ is the inverse map. A fresh diagonalization of $H'$ returns $c'$ up to a phase, or up to a unitary mixing inside a degenerate level. Invariance holds within the span of the $K$ orbitals; it says nothing about changing the basis set.

## Proof of (b)

**Lemma 4 (sufficiency).** Block-diagonal $U$ gives $S'=S$.

*Proof.* Let $\hat N_X=\sum_{p\in X}E_{pp}$ count electrons in class $X$, and let $\Pi_X$ be the $K\times K$ diagonal projector on that class. Each determinant is an eigenstate of each $\hat N_X$. With a closed-shell reference and fixed $N_\sigma$, an electron in V leaves one hole of its spin in O, so the excitation level is the eigenvalue of $\hat N_V$. CISD is therefore the sum of the eigenspaces with $\hat N_V\le2$, and CAS-CI is the joint eigenspace $\hat N_C=2n_C$, $\hat N_V=0$. $S'$ is defined in the same way by
$$\hat N'_X=\sum_{p\in X}\sum_{qr}U_{qp}U^*_{rp}E_{qr}=\sum_{qr}(U\Pi_XU^\dagger)_{qr}E_{qr}.$$
A block-diagonal $U$ commutes with $\Pi_X$, so $U\Pi_XU^\dagger=\Pi_X$ and $\hat N'_X=\hat N_X$. Equal operators have equal eigenspaces. $\square$

When $S'=S$, $QTP=0$: the block $T_S$ of $T$ within the list is unitary, and the truncated matrices obey $H'_S=T_S^\dagger H_ST_S$. The spectrum is invariant and the truncated vector transforms by the rule of (a).

**Lemma 5.** Let $\gamma_{pq}=\mathrm{Tr}(PE_{qp})/D$, and let $\gamma'$ be the same with $P'$ and the unprimed $E_{qp}$. Then $\gamma'=U\gamma U^\dagger$, and $\gamma$ is diagonal, constant on each class, with trace $N$.

*Proof.* $\hat T^\dagger=e^{-\hat\kappa}$ belongs to $U^\dagger$, so $\hat T^\dagger a^\dagger_q\hat T=\sum_ra^\dagger_rU^*_{qr}$ and $\hat T^\dagger a_p\hat T=\sum_sa_sU_{ps}$. By cyclicity of the trace,
$$\gamma'_{pq}=\frac{\mathrm{Tr}(P\,\hat T^\dagger E_{qp}\hat T)}{D}=\sum_{rs}U_{ps}\frac{\mathrm{Tr}(PE_{rs})}{D}U^*_{qr}=(U\gamma U^\dagger)_{pq}.$$
For $p\ne q$, $E_{qp}$ changes the occupations, so $\langle\mu|E_{qp}|\mu\rangle=0$ and $\gamma$ is diagonal; $\gamma_p\equiv\gamma_{pp}$ is the mean occupation of orbital $p$ over the list. Exchanging two labels of one class maps the list onto itself, so their means agree. The occupations of each determinant add up to $N$. $\square$

*Necessity.* If $S'=S$ then $P'=P$, so $\gamma'=\gamma$, $U\gamma=\gamma U$, and $U_{pq}(\gamma_q-\gamma_p)=0$. $U$ cannot connect classes with different $\gamma$, and it remains to show that the values differ.

For CAS-CI they are $2$, $N_A/K_A$ and $0$, which are distinct when $0<N_A<2K_A$.

For CISD call them $n_O$ and $n_V$. In the full space, of dimension $D_F$, all orbitals form one class, so $\gamma_p=N/K$ and the mean level is $m_F=vN/K$. Each spin can promote at most $\min(o,v)$ electrons, so the highest level is $2\min(o,v)$, which exceeds 2 exactly when $o\ge2$ and $v\ge2$. Then $D<D_F$. With $m=vn_V\le2$ the mean level in $S$ and $m_>\ge3$ the mean over the omitted determinants,
$$D_Fm_F=Dm+(D_F-D)m_>>D_Fm.$$
Hence $n_V<N/K$. The trace condition $on_O+vn_V=N=(o+v)N/K$ then forces $n_O>N/K$.

*Exceptions.* If $o=1$ or $v=1$ the highest level is 2 and part (a) applies. If $N_A=2K_A$, $S$ is one determinant, defined by $\hat N_V=0$, so Lemma 4 holds with the classes C∪A and V, and $\gamma=(2,0)$ gives necessity for them. $N_A=0$ is the same with C and A∪V. $\square$

The argument covers finite and discrete $U$, such as an exchange of all O with all V orbitals when $o=v$, which a proof by generators alone would miss.

*Remark.* With $S_+=\sum_ra^\dagger_{r\alpha}a_{r\beta}$, the $\alpha$ part of $E_{pq}$ contributes $+a^\dagger_{p\alpha}a_{q\beta}$ to $[E_{pq},S_+]$ and the $\beta$ part contributes $-a^\dagger_{p\alpha}a_{q\beta}$. So $E_{pq}$ commutes with $S_+$, by the adjoint with $S_-$, and thus $\hat T$ and $\hat N_X$ commute with $S^2$: invariance holds in each spin multiplicity separately. Lemma 4 applies to any space defined by class counts, such as CISDT or frozen-core CISD, and it permits localizing occupied and virtual orbitals separately. It does not apply to lists chosen determinant by determinant. The necessity proof for CISD used the closed-shell reference.

## Proof of (c)

*Spectrum.* Take $\hat H_\gamma=\sum_p\gamma_pE_{pp}$. Its mean eigenvalue is $\mathrm{Tr}(P\hat H_\gamma)/D=\mathrm{tr}\,\gamma^2$ in $S$ and $\mathrm{tr}\,\gamma\gamma'$ in $S'$. Since $\mathrm{tr}\,\gamma'^2=\mathrm{tr}\,\gamma^2$, expanding the square gives $\mathrm{tr}(\gamma-\gamma')^2=2\,\mathrm{tr}\,\gamma^2-2\,\mathrm{tr}\,\gamma\gamma'$. The mean falls by $\tfrac12\mathrm{tr}(\gamma-\gamma')^2$. If $S'\ne S$, $U$ is not block diagonal by Lemma 4, so it does not commute with $\gamma$, $\gamma'\neq\gamma$, and the fall is strictly positive. For CISD, $\hat H=\hat N_V$ gives an explicit form. With $w=\sum_{a\in V,i\in O}|U_{ai}|^2$ and $\sum_p|U_{ap}|^2=1$ for each row,
$$\frac{\mathrm{Tr}(P'\hat N_V)}{D}=\sum_{a\in V}\sum_p|U_{ap}|^2\gamma_p=n_Ow+n_V(v-w)=vn_V+(n_O-n_V)w.$$

*Lowest energy.* If all listed determinants lay in $S'$, then $S\subseteq S'$, and equal dimensions would give $S=S'$. So some listed $|\mu\rangle$ has $\ell=\|(1-P')|\mu\rangle\|>0$. Let $\hat H_\mu=-\sum_{p\sigma\in\mu}a^\dagger_{p\sigma}a_{p\sigma}$. On $|\nu\rangle$ it equals minus the number of spin orbitals shared with $\mu$: $-N$ for $\nu=\mu$ and at least $-N+1$ otherwise. Hence $\hat H_\mu\ge-N+1-|\mu\rangle\langle\mu|$. The lowest energy in $S$ is $-N$. For normalized $\psi\in S'$, the Cauchy–Schwarz inequality gives $|\langle\mu|\psi\rangle|^2=|\langle\mu|P'|\psi\rangle|^2\le\langle\mu|P'|\mu\rangle=1-\ell^2$, so
$$E'_{\min}\ge-N+\ell^2>-N.\qquad\square$$
$\hat H_\mu$ depends on spin when $\mu$ has open shells, and $\mu$ cannot always be the reference, as the example shows.

## Proof of (d)

By (a) and Lemma 3, $E(\theta)$ is an eigenvalue of $M(\theta)=Pe^{-\theta\hat\kappa}\hat He^{\theta\hat\kappa}P$ on $S$. For a nondegenerate normalized eigenvector, differentiating $E=\langle\Psi|M|\Psi\rangle$ gives $\langle\Psi|\dot M|\Psi\rangle+E\,\tfrac{d}{d\theta}\langle\Psi|\Psi\rangle$, and the last term is zero. At $\theta=0$, $\dot M=P(\hat H\hat\kappa-\hat\kappa\hat H)P$, which is the first form. Because $\hat\kappa^\dagger=-\hat\kappa$, $\langle\Psi|\hat\kappa\hat H|\Psi\rangle=-\langle\Psi|\hat H\hat\kappa|\Psi\rangle^*$, so the slope is $2\,\mathrm{Re}\langle\Psi|\hat H(P+Q)\hat\kappa|\Psi\rangle$. The CI equation $\langle\Psi|\hat HP=E\langle\Psi|$ turns the $P$ term into $2E\,\mathrm{Re}\langle\Psi|\hat\kappa|\Psi\rangle$, which vanishes since the expectation value of an anti-Hermitian operator is imaginary. $\square$

The slope is the coupling of $\Psi$ to the part of $\hat\kappa\Psi$ that leaves the space. It vanishes in full CI ($Q=0$) and for intra-class $\kappa$ ($Q\hat\kappa P=0$). If $S$ is one closed-shell determinant, $Q\hat\kappa\Psi=\sum_{a\in V,i\in O}\kappa_{ai}E_{ai}\Psi$ consists of single excitations. Since each $\kappa_{ai}$ can be chosen real or imaginary, a zero slope for every $\kappa$ means $\langle\Psi|\hat HE_{ai}|\Psi\rangle=0$ for all $a,i$, which is the Brillouin condition. In CISD, $\hat\kappa$ raises the level by at most one, so $Q\hat\kappa\Psi$ consists of triples; the Brillouin condition does not constrain their coupling to $\Psi$, and Hartree–Fock orbitals need not make the CISD energy stationary.

Two zeros of the slope do not mean invariance. First, let inversion $\hat\imath$ commute with $\hat H$, let every orbital be g or u, and let $\kappa$ connect only g with u. Then $\hat\imath$ maps each determinant to $\pm$ itself and commutes with $P$, while $\hat\imath\hat\kappa\hat\imath^{-1}=-\hat\kappa$. Thus $\hat\imath M(\theta)\hat\imath^{-1}=M(-\theta)$ and $E(\theta)$ is even. Second, CASSCF orbitals are by definition those at which the CAS-CI slope is zero for all $\kappa$. In both cases $E(\theta)-E(0)$ starts at order $\theta^2$ or higher.

## Worked example: linear H$_6$

The system is a linear H$_6$ chain with spacing 1.8 bohr, in RHF/STO-3G orbitals numbered 1 to 6 by energy, of parity g, u, g, u, g, u. Here $K=6$ and $N_\alpha=N_\beta=3$, so $B=A$. CISD has O = {1,2,3}; CAS(2,2) has C = {1,2}, A = {3,4}, V = {5,6}. The energies are $-3.152316$ (RHF), $-3.170229$ (CAS-CI, 4 determinants), $-3.240836$ (CISD, 118) and $-3.244517$ Eh (full CI, 400). The six decimals serve the comparison within this minimal basis only.

The pair rotation $(p,q)$ has $\kappa_{qp}=1=-\kappa_{pq}$, so $\phi'_p=c\,\phi_p+s\,\phi_q$ and $\phi'_q=-s\,\phi_p+c\,\phi_q$. At $\theta=0.3$ rad, $c=0.955336$, $s=0.295520$, $c^2=0.91267$, $s^2=0.08733$, $sc=0.28232$. The changes of the lowest energy, in Eh, are

| pair | full CI | CISD | CAS-CI |
|---|---|---|---|
| (1,2) | 0 | 0 | 0 |
| (1,3) | 0 | 0 | +0.001072 |
| (3,4) | 0 | +0.004420 | 0 |
| (4,6) | 0 | 0 | +0.006034 |
| (5,6) | 0 | 0 | 0 |
| (1,5) | 0 | +0.015191 | +0.199135 |

A zero was tested to be below $10^{-10}$ Eh, and the pattern is that of (b). The pair (3,4) is active–active for CAS-CI but occupied–virtual for CISD, which rises by 0.0044 Eh (0.12 eV). The CISD error relative to full CI goes from $3.244517-3.240836=0.003681$ Eh to $0.003681+0.004420=0.008101$ Eh. The largest entry, CAS-CI under (1,5), is 5.42 eV.

*The vector under (3,4).* Write $[J|I]=\det U[J,I]$. In column $I=123$, orbitals 1 and 2 contribute a unit block and the last column is $U_{q3}$, so the nonzero minors are $[123|123]=U_{33}=c$ and $[124|123]=U_{43}=s$. Likewise $[123|124]=U_{34}=-s$ and $[124|124]=c$. Four coefficients mix: $c_0$ (strings 123, 123), $c_\alpha$ (124, 123), $c_\beta$ (123, 124) and $c_D$ (124, 124). The ground state is nondegenerate (gap 0.193 Eh) and contains the g reference, so it is g, and the u determinants have $c_\alpha=c_\beta=0$. With $c_0=0.957179$, $c_D=-0.186287$, the rule $C'_{IJ}=\sum_{KL}A_{KI}C_{KL}A_{LJ}$ gives
$$c_0'=c^2c_0+s^2c_D=0.87359-0.01627=0.85732,$$
$$c_\alpha'=c'_\beta=-sc\,c_0+cs\,c_D=-0.28232\times1.143466=-0.32282,$$
$$c_D'=s^2c_0+c^2c_D=0.08359-0.17002=-0.08643.$$
A new full CI diagonalization in the rotated orbitals gives 0.857318, $-0.322825$ and $-0.086426$ once the overall sign is fixed. The four determinants are the CAS(2,2) list, so their weight is conserved: $0.91619+0.03470=0.95089$ before and $0.73499+2(0.10422)+0.00747=0.95090$ after, equal within rounding. The reference coefficient is thus a property of the orbitals as much as of the state.

*Mean occupations.* CISD has 1, 18 and 99 determinants at levels 0, 1, 2, so $m=(18+198)/118=1.830508$, $n_V=m/3=0.610169$ and $n_O=1.389831$, on either side of $N/K=1$. CAS-CI has $2,1,0$. Under (3,4), $w=s^2$, and the mean eigenvalue of $\hat N_V$ becomes $1.83051+0.77966\times0.08733=1.89860$, against 1.898598 from diagonalization.

*The determinant in (c).* Inverting the rotation, $\phi_3=c\,\phi'_3-s\,\phi'_4$. The old reference then has components at new levels 0, 1, 1, 2 only, so $\ell=0$ and $\hat H_\mu$ keeps its lowest energy $-6$. The double excitation with $\alpha$ string 123 and $\beta$ string 356 becomes $(c\,123'-s\,124')(c\,356'-s\,456')$, and only the $c^2$ term stays at level 2. Hence $\ell^2=1-c^4=0.16704$, the bound is $E'_{\min}\ge-5.83296$, and the computed value $-5.825336$ lies above it.

*Slopes.* Formula (d) and central finite differences both give $-0.001899$ Eh/rad for CISD under (3,5) and $-0.007444$ Eh/rad for CAS-CI under (1,3), and zero for CISD under the intra-class pair (1,3). The signs belong to the orbital phases used, since $\phi_q\to-\phi_q$ sends $\theta\to-\theta$. CAS-CI under (1,3) starts downward yet lies 0.001072 Eh higher at $\theta=0.3$, so it passes a minimum in between; the positive entries of the table are no general rule. Orbital optimization lowers CAS-CI to the CASSCF value $-3.176656$ Eh, by 0.006427 Eh, and the largest pair slope falls from 0.056 to $8\times10^{-8}$ Eh/rad.

*Stationary but not invariant.* The core–active u–g pair (2,3) has zero CAS-CI slope, but the energy rises by $2.690\times10^{-6}$ Eh at $\theta=0.01$ and $1.075\times10^{-5}$ Eh at $\theta=0.02$. At CASSCF orbitals the core–virtual pair (1,5) gives $2.233\times10^{-4}$ and $8.930\times10^{-4}$ Eh. Both ratios are 3.998, close to the 4 of a pure $\theta^2$ law.

The numerical check below also tests Lemmas 1 to 3 against explicit Fock-space operators, $H'=T^\dagger HT$ and the vector rule for a random complex $U$, whole spectra under random block rotations, the condition $QTP=0$ for all fifteen pairs, and the exceptional cases.

## Numerical output

The listing of the program is left out; the values it computed are these.

```
H6 spacing 1.8 bohr, theta 0.3 rad, cos 0.955336, sin 0.295520
E(RHF) = -3.15231625 Eh
E(FCI) = -3.24451733 Eh, dimension 400
E(CISD) = -3.24083608 Eh, dimension 118
E(CAS) = -3.17022873 Eh, dimension 4
random complex U: max|H' - T+HT| = 5.3e-15 Eh; FCI gap = 0.192634 Eh
random complex block U, CISD: max spectral shift 1.1e-14 Eh
random complex block U, CAS: max spectral shift 1.3e-15 Eh
energy change at theta (Eh): pair, FCI, CISD, CAS
  (1,2) +0.00000000 +0.00000000 +0.00000000
  (1,3) +0.00000000 +0.00000000 +0.00107234
  (3,4) +0.00000000 +0.00441955 +0.00000000
  (4,6) +0.00000000 +0.00000000 +0.00603431
  (5,6) +0.00000000 +0.00000000 +0.00000000
  (1,5) +0.00000000 +0.01519110 +0.19913479
CISD change (3,4) = 0.1203 eV; CAS change (1,5) = 5.4187 eV
minors [123|123] = 0.955336, [124|123] = 0.295520, [123|124] = -0.295520
old: c0 0.957179, |c_a| 0.000000, |c_b| 0.000000, cD -0.186287
new by minors: c0 0.857318, c_a -0.322825, c_b -0.322825, cD -0.086426
new by PySCF:  c0 0.857318, c_a -0.322825, c_b -0.322825, cD -0.086426
gamma(FCI) = 1.000000 1.000000 1.000000 1.000000 1.000000 1.000000
gamma(CISD) = 1.389831 1.389831 1.389831 0.610169 0.610169 0.610169
gamma(CAS) = 2.000000 2.000000 1.000000 1.000000 0.000000 0.000000
CISD determinants at level 0,1,2: 1 18 99
H=N_V, mean CISD eigenvalue: before 1.830508, after (3,4) rotation 1.898598
H_I, I = a123 b123: leak^2 0.000000, lowest in CISD' -6.000000
H_I, I = a123 b356: leak^2 0.167037, lowest in CISD' -5.825336
dE/dtheta CISD (3,5): formula -0.00189939, FD -0.00189939 Eh/rad
dE/dtheta CISD (1,3): formula +0.00000000, FD +0.00000000 Eh/rad
dE/dtheta CAS (1,3): formula -0.00744353, FD -0.00744353 Eh/rad
dE/dtheta CAS (2,3): formula +0.00000000, FD +0.00000000 Eh/rad
CAS, RHF orbitals, u-g pair (2,3): dE(0.01) 2.6897e-06, dE(0.02) 1.0754e-05 Eh, ratio 3.998
E(CASSCF(2,2)) = -3.17665578 Eh
max CAS gradient: RHF orbitals 0.056178, CASSCF orbitals 8e-08 Eh/rad
CAS, CASSCF orbitals, pair (1,5): dE(0.01) 2.2333e-04, dE(0.02) 8.9296e-04 Eh, ratio 3.998
every check passed
```
